# Does the three-centre four-electron result for ICl₂⁻ survive when the orbitals overlap?

In the Pimentel–Rundle model of a linear ion X–Y–X⁻, four electrons occupy orbitals built from one axial p orbital on each atom. The Hückel levels are $\alpha_X$, for a non-bonding orbital on the two ends, and

$$E_\pm=\frac{\alpha_X+\alpha_Y}{2}\pm\sqrt{\frac{(\alpha_X-\alpha_Y)^2}{4}+2\beta^2}.$$

For equal $\alpha$ each bond order is $1/\sqrt2$, each end carries the charge $-1/2$, and the ion is bound against X₂ + X⁻ by $2(\sqrt2-1)|\beta|$.

The derivation sets the overlap of neighbouring orbitals to zero, yet it keeps the matrix element $\beta$ between the same orbitals. Where is zero overlap actually used? What is the first correction if I keep the overlap, and how large is it for ICl₂⁻?

## Answer

Zero overlap is used in the secular equation, in counting the electrons on each atom, and in treating $\beta$ as independent of the zero of energy. With a neighbour overlap $S$, the role of $|\beta|$ passes to a coupling $g$ defined in section 3. At fixed $g$ the non-bonding level stays where it is, the other two levels rise by $2gS$ in first order, and the binding energy falls by $2gS$. At fixed $g$ the charges have no first-order correction.

In a model of ICl₂⁻ with assumed parameters, among them $S$ = 0.2, the binding energy falls by 38 % at fixed $g$. It falls by 21 % if the bond energy of ICl is held fixed instead.

### 1. Premises and notation

I keep the following premises throughout, so that the overlap is the one thing that changes.

1. The ion is linear, with two equal bonds. The basis consists of real normalised orbitals $\chi_1$ and $\chi_3$ on the X atoms and $\chi_2$ on Y. Each neutral atom puts one electron into this set, and the ionic charge adds the fourth. An atom with population $N_i$ has the charge $q_i=1-N_i$, in units of the elementary charge.
2. The electrons move independently under a Hamiltonian with fixed matrix elements, and the energy is the sum of the occupied orbital energies. Any other contribution is taken to be the same for the ion and its fragments.
3. The two end orbitals have neither an overlap nor a Hamiltonian element with each other.
4. The fragments are XY and X⁻, far apart, with the same $\alpha_X$, $\alpha_Y$, $\beta$ and $S$ as in the ion. For Y = X they are X₂ and X⁻.

Choose the signs of the orbitals so that both neighbour overlaps equal $S\ge0$. The Hamiltonian and overlap matrices are

$$\mathbf H=\begin{pmatrix}\alpha_X&\beta&0\\ \beta&\alpha_Y&\beta\\ 0&\beta&\alpha_X\end{pmatrix},\qquad \mathbf M=\begin{pmatrix}1&S&0\\ S&1&S\\ 0&S&1\end{pmatrix}.$$

The eigenvalues of $\mathbf M$ are $1$ and $1\pm\sqrt2S$, so linear independence of the basis requires $S<1/\sqrt2$. The variational principle for an orbital $\sum_i c_i\chi_i$ gives

$$\mathbf H\mathbf c=E\,\mathbf M\mathbf c,\qquad \mathbf c^{\mathsf T}\mathbf M\mathbf c=1. \tag{1}$$

I write

$$\bar\alpha=\frac{\alpha_X+\alpha_Y}{2},\qquad \delta=\frac{\alpha_Y-\alpha_X}{2},$$

and take $\delta\ge0$, so that the central level is not below the end levels.

### 2. Where zero overlap enters

Form the combinations $\chi_\pm=(\chi_1\pm\chi_3)/\sqrt2$. The combination $\chi_-$ has no element of $\mathbf H$ or $\mathbf M$ with either $\chi_+$ or $\chi_2$. It therefore solves (1) with $E=\alpha_X$ whatever the value of $S$. The non-bonding level does not depend on the assumption.

What remains is a two-level problem for $\chi_+$ and $\chi_2$, with Hamiltonian element $\sqrt2\beta$ and overlap $\sqrt2S$. The molecule XY is the same problem with $\beta$ and $S$. Both are covered by writing $\sqrt n\,\beta$ and $\sqrt n\,S$, where $n$ is the number of neighbours of Y: $n=1$ for the molecule and $n=2$ for the ion.

Call the lower root $E_-^{(n)}$. The ion has two electrons in $E_-^{(2)}$ and two at $\alpha_X$. The fragments have two in $E_-^{(1)}$ and two at $\alpha_X$, on X⁻. The binding energy, counted positive for a bound ion, is thus

$$D=2\left(E_-^{(1)}-E_-^{(2)}\right). \tag{2}$$

Now set $S=0$ and take $\beta<0$. The roots are $\bar\alpha\pm\sqrt{\delta^2+n\beta^2}$, which for $n=2$ are the levels in the question. For $\delta=0$, equation (2) gives $D=2(\sqrt2-1)|\beta|$, and the bonding orbital is $(\chi_1+\sqrt2\chi_2+\chi_3)/2$. With sums over the two occupied orbitals, the populations $N_i=2\sum c_i^2$ are $3/2$ on each end and $1$ in the centre. The bond order $p=2\sum c_1c_2$ is $1/\sqrt2$.

The assumption has been used in three places:

- **In the secular equation**, where the off-diagonal element $\beta-ES$ became $\beta$.
- **In the populations**, where the squares $c_i^2$ were taken to add up to one. With overlap, the norm also contains the terms $2S(c_1c_2+c_2c_3)$.
- **In the meaning of $\beta$**, since $D$ is an energy difference and was expressed through $\beta$ alone.

The third point has to be settled first, because it decides what is held fixed when $S$ is switched on.

### 3. A coupling that does not depend on the zero of energy

Add a constant $C$ to the Hamiltonian operator. Then $\mathbf H$ becomes $\mathbf H+C\mathbf M$: each $\alpha$ gains $C$, and $\beta$ gains $CS$. Every level moves by $C$, and $D$ is unchanged. For $S\ne0$, therefore, $\beta$ by itself cannot measure the strength of the bond. The combination

$$g=\bar\alpha S-\beta \tag{3}$$

is unchanged by the shift, as is $\delta$, and it reduces to $|\beta|$ at $S=0$. I assume $g>\delta S$.

In these variables

$$\mathbf H=\bar\alpha\,\mathbf M+\mathbf h,\qquad \mathbf h=\delta\,\mathbf Z-g\,\mathbf A,\qquad \mathbf M=\mathbf 1+S\mathbf A,$$

where $\mathbf Z=\mathrm{diag}(-1,1,-1)$, and $\mathbf A$ has ones between neighbours and zeros elsewhere. Measuring the levels from the mean, $x=E-\bar\alpha$, turns (1) into $\mathbf h\mathbf c=x\mathbf M\mathbf c$, from which $\bar\alpha$ has disappeared.

If you switch on $S$ at fixed $\beta$, equation (3) shows that $g$ changes by $\bar\alpha S$. The resulting correction contains a term proportional to $\bar\alpha$, which can be given any value by moving the zero of energy. Sections 4 to 6 hold $g$ and $\delta$ fixed instead. Section 7 makes a second comparison that is also independent of the zero.

### 4. The levels with overlap

The determinant of the two-level problem is

$$f_n(x)=x^2-\delta^2-n(g+xS)^2 .$$

Setting it to zero gives $(1-nS^2)x^2-2ngS\,x-(\delta^2+ng^2)=0$, with the roots

$$x_\pm^{(n)}=\frac{ngS\pm W_n}{1-nS^2},\qquad W_n=\sqrt{ng^2+\delta^2(1-nS^2)}. \tag{4}$$

The order of the levels is preserved. The parabola $f_n$ opens upwards, since $nS^2<1$. At the non-bonding level $x=-\delta$ it has the value $-n(g-\delta S)^2<0$, so that level lies between the two roots. The four electrons occupy the same two orbitals as before, and (2) still applies.

Define $R_n=\sqrt{\delta^2+ng^2}$, the Hückel half-splitting. Then $W_n=R_n-n\delta^2S^2/(2R_n)+O(S^4)$, and expanding (4) gives

$$x_\pm^{(n)}=\pm R_n+ngS\pm nS^2\left(R_n-\frac{\delta^2}{2R_n}\right)+O(S^3). \tag{5}$$

In first order both roots rise by the same amount $ngS$, which does not contain $\delta$. Their separation is unchanged in this order. The bonding level is less far below $\bar\alpha$ than in Hückel theory, and the antibonding level is farther above it.

### 5. The first correction to the binding energy

Insert (5) into (2). The bonding pair of the ion rises by $4gS$ and that of XY by $2gS$, so

$$\boxed{D=D_0-2gS+KS^2+O(S^3)},\qquad D_0=2(R_2-R_1). \tag{6}$$

The coefficient of the next term is

$$K=4R_2-2R_1-\frac{2\delta^2}{R_2}+\frac{\delta^2}{R_1}.$$

Since $R_2^2-R_1^2=g^2$, the Hückel binding energy can be written $D_0=2g^2/(R_1+R_2)$. The relative first-order correction is then

$$\frac{\Delta D}{D_0}=-\frac{R_1+R_2}{g}\,S. \tag{7}$$

Its magnitude is $(1+\sqrt2)S$ at $\delta=0$ and grows with $\delta$. The coefficient exceeds one because of how the two terms in (5) depend on the number of neighbours. For equal $\alpha$, the stabilisation of the bonding level goes as $\sqrt n$, while the overlap term goes as $n$. A second neighbour thus adds the fraction $\sqrt2-1$ to the stabilisation but doubles the overlap term.

For equal $\alpha$ the series is not needed. Equation (4) reduces to $x_-^{(n)}=-\sqrt n\,g/(1+\sqrt n\,S)$, and

$$D=\frac{2(\sqrt2-1)\,g}{(1+S)(1+\sqrt2S)}. \tag{8}$$

This is the formula in the question, with $g$ for $|\beta|$, divided by one factor for the molecule and one for the ion.

The first-order expression $D_0-2gS$ passes through zero at $S=D_0/(2g)$, but $D$ itself stays positive. To see this, note that $f_2=f_1-(g+xS)^2$. At the lower root of $f_1$, this gives $f_2=-(g+xS)^2$. The bracket cannot vanish there, because $x=-g/S$ would give $f_1=g^2/S^2-\delta^2>0$. Hence $f_2<0$ at that point, which means that $x_-^{(1)}$ lies above $x_-^{(2)}$. Within the premises the ion is bound for every allowed $S$.

### 6. Charges and bond orders

Once the orbitals overlap, populations need a convention. I use Löwdin's symmetrically orthogonalised orbitals. In that basis the Hamiltonian, measured from $\bar\alpha$, is $\mathbf h'=\mathbf M^{-1/2}\mathbf h\,\mathbf M^{-1/2}$, with eigenvectors $\mathbf u=\mathbf M^{1/2}\mathbf c$. The definitions $N_i=2\sum u_i^2$ and $p=2\sum u_1u_2$ reduce to those of section 2 at $S=0$.

To first order, $\mathbf M^{-1/2}=\mathbf 1-\tfrac12S\mathbf A$. Because $\mathbf A\mathbf Z+\mathbf Z\mathbf A=0$,

$$\mathbf h'=\mathbf h+gS\,\mathbf A^2+O(S^2),\qquad \mathbf A^2=\begin{pmatrix}1&0&1\\0&2&0\\1&0&1\end{pmatrix}. \tag{9}$$

This is the term that Hückel theory omits. It raises each atomic level by $gS$ per neighbour, and it couples the two ends by $gS$. In $\chi_-$ the two effects cancel, while on $\chi_+$ and $\chi_2$ the matrix $\mathbf A^2$ acts as the number 2. That reproduces the shifts found in section 4. Moreover, $\mathbf A^2$ commutes with $\mathbf h$, so the eigenvectors, and with them the charges and bond orders, are unchanged in first order.

For finite $S$, work in the block spanned by $\chi_+$ and $\chi_2$. With the Pauli matrices and $s=\sqrt2S$, it has $\mathbf h=-\delta\sigma_z-\sqrt2g\,\sigma_x$ and $\mathbf M=1+s\sigma_x$. Since $\sigma_x$ commutes with $\mathbf M$ and anticommutes with $\sigma_z$,

$$\mathbf M^{-1/2}\sigma_x\mathbf M^{-1/2}=\frac{\sigma_x-s}{1-s^2},\qquad \mathbf M^{-1/2}\sigma_z\mathbf M^{-1/2}=\frac{\sigma_z}{\sqrt{1-s^2}}.$$

It follows that

$$\mathbf h'=\frac{2gS-\sqrt2g\,\sigma_x-\delta\sqrt{1-2S^2}\,\sigma_z}{1-2S^2}.$$

The lower eigenvector is $(\cos\tfrac\theta2,\sin\tfrac\theta2)$, where $\cos\theta=\delta\sqrt{1-2S^2}/W_2$ and $\sin\theta=\sqrt2g/W_2$. The bonding pair puts $1-\cos\theta$ electrons on Y and $(1+\cos\theta)/2$ on each X. The non-bonding pair adds one electron to each X. The bond order is $\sin\theta/\sqrt2$, so

$$q_Y=\frac{\delta\sqrt{1-2S^2}}{W_2},\qquad q_X=-\frac{1+q_Y}{2},\qquad p=\frac{g}{W_2}. \tag{10}$$

For $\delta=0$ these are $q_Y=0$, $q_X=-1/2$ and $p=1/\sqrt2$ for every allowed $S$. That part of the result in the question does not need zero overlap.

For $\delta>0$, compare Mulliken's convention, which divides each overlap term equally between its two atoms. If the bonding orbital is $c_+\chi_++c_2\chi_2$, the ends together receive the share $c_+^2+sc_+c_2$ and the centre receives $c_2^2+sc_+c_2$. The shares add up to one. Their difference is $\mathbf c^{\mathsf T}\sigma_z\mathbf c=\cos\theta/\sqrt{1-s^2}$, and so the central charge is

$$q_Y^{\mathrm M}=\frac{\delta}{W_2}. \tag{11}$$

Expanding the two definitions gives

$$q_Y=\frac{\delta}{R_2}\left(1-\frac{2g^2S^2}{R_2^2}+\dots\right),\qquad q_Y^{\mathrm M}=\frac{\delta}{R_2}\left(1+\frac{\delta^2S^2}{R_2^2}+\dots\right).$$

Both corrections are of second order, and they have opposite signs. At fixed $g$, whether overlap makes the centre more or less positive depends on the population convention. The binding energy involves no such convention.

### 7. Holding the diatomic bond energy fixed

Suppose instead that the Hückel coupling, now called $g_0$, was chosen to give XY a prescribed bond energy $B$. The neutral atoms have the energy $\alpha_X+\alpha_Y=2\bar\alpha$, so $B=-2x_-^{(1)}$. Switching on $S$ at fixed $g$ lowers $B$ as well as $D$. To isolate what overlap does to the step from two centres to three, readjust $g$ so that $B$ keeps its value.

In this section $R_1$, $R_2$ and $D_0$ are evaluated at $g_0$. The required coupling is

$$g=g_0+R_1S. \tag{12}$$

Indeed, it makes $W_1=R_1+g_0S$, and (4) then gives $x_-^{(1)}=-R_1$ for every allowed $S$.

The binding energy now has two first-order terms: $-2g_0S$ from (6), and $R_1S$ times the derivative $\partial D_0/\partial g_0=4g_0/R_2-2g_0/R_1$. Their sum is $-4g_0S(R_2-R_1)/R_2$, so

$$\frac{\Delta D}{D_0}=-\frac{2g_0}{R_2}\,S. \tag{13}$$

Since $R_2\ge\sqrt2g_0$, the magnitude is at most $\sqrt2S$, which is less than that of (7). Readjusting the coupling absorbs part of the correction, and the remainder still weakens the binding. For equal $\alpha$, dividing (8) by $B=2g/(1+S)$ removes the coupling altogether:

$$\frac DB=\frac{\sqrt2-1}{1+\sqrt2S}.$$

No choice of $\beta$ in Hückel theory reproduces this ratio for $S>0$, because at $S=0$ it equals $\sqrt2-1$ whatever $\beta$ is.

In this comparison the charges for $\delta>0$ do change in first order, through the change in $g$. Differentiating $q_Y=\delta/R_2$ and using (12) gives $\Delta q_Y/q_Y=-2g_0R_1S/R_2^2$ in either population convention.

### 8. The size of the correction for ICl₂⁻

Take X = Cl and Y = I, so that the fragments are ICl and Cl⁻. I assume the round values $\delta$ = 1 eV, $g_0$ = 2 eV and $S$ = 0.2. All the numbers below belong to this model of the ion.

The Hückel half-splittings are $R_1$ = 2.24 eV and $R_2$ = 3 eV. Equations (2), (4), (10), (11) and (12) give the following, with levels measured from $\bar\alpha$.

| Quantity | No overlap | Overlap, fixed $g$ | Overlap, fixed $B$ |
|---|---|---|---|
| Coupling $g$ (eV) | 2.00 | 2.00 | 2.45 |
| Antibonding level (eV) | 3.00 | 4.12 | 4.97 |
| Non-bonding level (eV) | -1.00 | -1.00 | -1.00 |
| Bonding level (eV) | -3.00 | -2.38 | -2.84 |
| Bond energy $B$ of ICl (eV) | 4.47 | 3.81 | 4.47 |
| Binding energy $D$ (eV) | 1.53 | 0.95 | 1.21 |
| Löwdin charge on Cl | -0.667 | -0.661 | -0.634 |
| Löwdin charge on I | 0.333 | 0.321 | 0.267 |
| Mulliken charge on I | 0.333 | 0.335 | 0.278 |
| Löwdin bond order | 0.667 | 0.670 | 0.681 |

At fixed $g$, the first correction lowers $D$ by $2gS$ = 0.80 eV, or 52 % of the Hückel value. The term $KS^2$ gives back 0.29 eV. The full decrease from (4) is 0.58 eV, or 38 %, so the first-order term overstates it.

At fixed $B$, equation (13) predicts a decrease of 27 %. The full decrease is 0.32 eV, or 21 %. In both comparisons the bond order and the chlorine charge change by a smaller fraction than $D$ does.

The assumption of equal $\alpha$ provides a scale for the decrease of $D$ at fixed $g$. The formula $2(\sqrt2-1)g_0$ gives 1.66 eV, and allowing for the assumed difference between the iodine and chlorine levels lowers this by 0.13 eV. In this model, at fixed $g$, the overlap correction is the larger of the two.

The next table shows how $D$, in eV, depends on the assumed overlap, with the same $\delta$ and $g_0$.

| $S$ | Fixed $g$, first order | Fixed $g$, full | Fixed $B$, first order | Fixed $B$, full |
|---|---|---|---|---|
| 0.1 | 1.13 | 1.19 | 1.32 | 1.35 |
| 0.2 | 0.73 | 0.95 | 1.12 | 1.21 |
| 0.3 | 0.33 | 0.77 | 0.92 | 1.09 |

The closed forms (4), (10) and (11) hold under the four premises of section 1, for $0\le S<1/\sqrt2$ and $g>\delta S$. Stopping (6) at first order requires in addition that $KS/(2g)$, the ratio of the second correction to the first, be small compared with one. For the model of ICl₂⁻ at $S$ = 0.2, that ratio is 0.37.